# How long a hole polaron takes to cross one micrometre: verification in Python

```python
# Result under test: mean time for a hole polaron to drift a distance L,
#   t = L / (2 a nu exp(-Ea/kT) sinh(e F a / 2kT)),
# a = hop length, nu = attempt rate per direction, Ea = zero-field barrier,
# F = electric field, T = temperature. Energies are in eV, the rest in SI.
# The program also sizes effects that this classical hopping model neglects.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq
from scipy.special import eval_laguerre

q = const.e
k_ev = const.k / q
hop, barrier, attempts = 0.3e-9, 0.4, 1e13
field, temp, length = 1e8, 300.0, 1e-6
kT = k_ev * temp


def drift_velocity(F=field, T=temp, Ea=barrier, a=hop):
    thermal = k_ev * T
    return 2 * a * attempts * np.exp(-Ea / thermal) * np.sinh(F * a / (2 * thermal))


k0 = attempts * np.exp(-barrier / kT)
work = field * hop
k_forward = k0 * np.exp(work / (2 * kT))
k_backward = k0 * np.exp(-work / (2 * kT))
velocity = drift_velocity()
transit = length / velocity
sites = round(length / hop)

# Barriers located numerically on two displaced parabolas.
lam = 4 * barrier
left_well = lambda x: lam * x**2
right_well = lambda x: lam * (x - 1)**2 - work
crossing = brentq(lambda x: left_well(x) - right_well(x), 0, 1)
barrier_forward = left_well(crossing)
barrier_backward = left_well(crossing) - right_well(1.0)
curvature = work**2 / (16 * barrier)
assert abs(barrier_forward - (barrier - work / 2 + curvature)) < 1e-10
assert abs(barrier_backward - barrier_forward - work) < 1e-10


def first_passage(up, down, n):
    """Mean and standard deviation of time from a reflecting end to site n."""
    bands = np.zeros((3, n))
    bands[0, 1:] = -up
    bands[1, :] = up + down
    bands[1, 0] = up
    bands[2, :-1] = -down
    mean = solve_banded((1, 1), bands, np.ones(n))
    second = solve_banded((1, 1), bands, 2 * mean)
    return mean[0], np.sqrt(second[0] - mean[0]**2)


# Work in units of k0 to keep the linear system well scaled.
up = np.exp((barrier - barrier_forward) / kT)
down = np.exp((barrier - barrier_backward) / kT)
chain_mean, chain_sd = (x / k0 for x in first_passage(up, down, sites))
formula_mean = sites * hop / velocity
spread = np.sqrt(sites * (k_forward + k_backward) / (k_forward - k_backward)**3)
# The 1 percent allowance covers barrier curvature and the reflecting end.
assert abs(chain_mean / formula_mean - 1) < 0.01
assert abs(chain_sd / spread - 1) < 0.01

# Zero-field diffusion and mobility.
diffusion = hop**2 * k0
diffusion_time = length**2 / (2 * diffusion)
chain_zero = first_passage(1.0, 1.0, sites)[0] / k0
assert abs(chain_zero / diffusion_time - 1) < 0.002
m = 101
hopping = np.diag(np.ones(m - 1), 1) + np.diag(np.ones(m - 1), -1)
hopping -= np.diag(hopping.sum(axis=0))
scaled_time = 5.0
prob = expm(hopping * scaled_time)[:, m // 2]
variance = np.sum(prob * (np.arange(m) - m // 2)**2) * hop**2
D_master = variance * k0 / (2 * scaled_time)
mobility_zero = diffusion / kT
assert abs(D_master / diffusion - 1) < 1e-6
assert abs(drift_velocity(F=1e4) / 1e4 / (D_master / kT) - 1) < 1e-5

# Quantum lattice: thermal sum of squared overlaps of displaced oscillators.
phonon = const.h * attempts / q
S = lam / phonon
y = phonon / (2 * kT)
levels = np.arange(200)
weights = (1 - np.exp(-2 * y)) * np.exp(-2 * y * levels)
overlap_sum = np.sum(weights * np.exp(-S) * eval_laguerre(levels, S)**2)
quantum_exponent = S * np.tanh(y / 2)
saddle = np.sqrt(np.sinh(y) / (2 * np.pi * S)) * np.exp(-quantum_exponent)
assert abs(overlap_sum / saddle - 1) < 0.01  # next saddle-point term is 0.3%
quantum_gain = np.exp(barrier / kT - quantum_exponent)

# Release into the valence band; rough values for beta-gallium oxide.
trap_energy, mass_ratio, site_density, free_velocity = 0.5, 3.0, 5.7e28, 1e5
mass = mass_ratio * const.m_e
band_density = 2 * (mass * const.k * temp / (2 * np.pi * const.hbar**2))**1.5
dos_factor = (2 * mass / const.hbar**2)**1.5 / (2 * np.pi**2)
# Substitution E = kT s^2 removes the square-root endpoint.
integral = quad(lambda s: 2 * s**2 * np.exp(-s**2), 0, 10)[0]
assert abs(dos_factor * (const.k * temp)**1.5 * integral / band_density - 1) < 1e-8


def band_velocity(E):
    return free_velocity * band_density / (2 * site_density) * np.exp(-E / kT)


threshold = kT * np.log(free_velocity * band_density / (2 * site_density * velocity))
root = brentq(lambda E: np.log(band_velocity(E) / velocity), 0.0, 1.0)
assert abs(threshold - root) < 1e-9

# Capture by a negative point charge, traced in units of its stagnation radius.
permittivity_ratio = 10.0
epsilon = permittivity_ratio * const.epsilon_0
capture_area = q / (epsilon * field)
stagnation = np.sqrt(q / (4 * np.pi * epsilon * field))


def direction(s, pos):
    r3 = np.hypot(pos[0], pos[1])**3
    vr, vz = -pos[0] / r3, 1 - pos[1] / r3
    norm = np.hypot(vr, vz)
    return [vr / norm, vz / norm]


def reaches_charge(s, pos):
    return np.hypot(pos[0], pos[1]) - 0.3


def passes_charge(s, pos):
    return pos[1] - 4.0


reaches_charge.terminal = True
passes_charge.terminal = True
low, high = 1.0, 3.0
for _ in range(12):
    middle = (low + high) / 2
    path = solve_ivp(direction, (0, 80), [middle, -40.0], max_step=0.2,
                     rtol=1e-6, atol=1e-8, events=(reaches_charge, passes_charge))
    assert path.status == 1
    if len(path.t_events[0]):
        low = middle
    else:
        high = middle
traced_area = np.pi * ((low + high) / 2 * stagnation)**2
# The allowance covers the finite starting distance and bisection.
assert abs(traced_area / capture_area - 1) < 0.01
acceptor_limit = 1 / (capture_area * length)

breakdown = 8e8
time_low = length / drift_velocity(Ea=barrier - 0.05)
time_high = length / drift_velocity(Ea=barrier + 0.05)
time_hot = length / drift_velocity(T=400.0)
time_angle = length / drift_velocity(a=hop * np.cos(np.pi / 4))
# The headline is an order-of-magnitude claim, also with lattice tunnelling
# for a phonon energy h nu of 41 meV; harder modes tunnel more.
assert 0.3e-3 < transit / quantum_gain < transit < 3e-3


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Hop length", hop * 1e9, "nm")
show("Barrier", barrier, "eV")
show("Attempt rate per direction", attempts, "1/s")
show("Field", field / 1e8, "MV/cm")
show("Temperature", temp, "K")
show("Distance", length * 1e6, "micrometre")
show("Thermal energy kT", kT, "eV")
show("Barrier / kT", barrier / kT, "")
show("Boltzmann factor", np.exp(-barrier / kT), "")
show("Zero-field hop rate per direction", k0, "1/s")
show("Number of net hops L/a", length / hop, "")
show("One-way estimate without field effect", length / hop / k0 * 1e3, "ms")
show("Field energy per hop", work, "eV")
show("Field energy per hop / kT", work / kT, "")
show("sinh(eFa/2kT)", np.sinh(work / (2 * kT)), "")
show("Neglected barrier curvature term", curvature * 1e3, "meV")
show("Forward hop rate", k_forward, "1/s")
show("Backward hop rate", k_backward, "1/s")
show("Net hop rate", k_forward - k_backward, "1/s")
show("Drift velocity", velocity * 100, "cm/s")
show("Crossing time, formula", transit * 1e3, "ms")
show("Crossing time, chain solution", chain_mean * 1e3, "ms")
show("Relative spread, formula", 100 * spread / formula_mean, "%", 3)
show("Relative spread, chain solution", 100 * chain_sd / chain_mean, "%", 3)
show("Diffusion coefficient", diffusion * 1e4, "cm2/s")
show("Weak-field mobility", mobility_zero * 1e4, "cm2/Vs")
show("Mobility v/F at the stated field", velocity / field * 1e4, "cm2/Vs")
show("Crossing time by diffusion alone", diffusion_time, "s", 3)
show("Phonon energy h nu", phonon * 1e3, "meV", 3)
show("Quantum-lattice exponent", quantum_exponent, "")
show("Rate gain from lattice tunnelling", quantum_gain, "", 3)
show("Crossing time with lattice tunnelling", transit / quantum_gain * 1e3, "ms", 2)
show("Crossing time, barrier 0.05 eV lower", time_low * 1e3, "ms", 2)
show("Crossing time, barrier 0.05 eV higher", time_high * 1e3, "ms", 2)
show("Crossing time at 400 K", time_hot * 1e3, "ms", 2)
show("Crossing time, single chain tilted by 45 degrees", time_angle * 1e3, "ms", 2)
show("Rough self-trapping energy", trap_energy, "eV")
show("Rough hole mass", mass_ratio, "electron masses")
show("Rough oxygen-site density", site_density / 1e6, "1/cm3")
show("Rough ceiling on free-hole velocity", free_velocity * 100, "cm/s")
show("Effective band density", band_density / 1e6, "1/cm3", 2)
show("Free fraction", band_velocity(trap_energy) / free_velocity, "", 2)
show("Band velocity share / hopping velocity", band_velocity(trap_energy) / velocity, "", 2)
show("Self-trapping energy for equal transport", threshold, "eV", 2)
show("Rough relative permittivity", permittivity_ratio, "")
show("Capture area of a charged acceptor", capture_area * 1e18, "nm2", 3)
show("Capture area from traced lines", traced_area * 1e18, "nm2", 3)
show("Acceptor density for one capture", acceptor_limit / 1e6, "1/cm3", 2)
show("Rough breakdown field", breakdown / 1e8, "MV/cm")
show("Field / rough breakdown field", field / breakdown, "", 2)
print("every check passed")
```

Output:

```
Hop length: 0.3 nm
Barrier: 0.4 eV
Attempt rate per direction: 1e+13 1/s
Field: 1 MV/cm
Temperature: 300 K
Distance: 1 micrometre
Thermal energy kT: 0.02585 eV
Barrier / kT: 15.47
Boltzmann factor: 1.907e-07
Zero-field hop rate per direction: 1.907e+06 1/s
Number of net hops L/a: 3333
One-way estimate without field effect: 1.748 ms
Field energy per hop: 0.03 eV
Field energy per hop / kT: 1.16
sinh(eFa/2kT): 0.6133
Neglected barrier curvature term: 0.1406 meV
Forward hop rate: 3.406e+06 1/s
Backward hop rate: 1.067e+06 1/s
Net hop rate: 2.339e+06 1/s
Drift velocity: 0.07017 cm/s
Crossing time, formula: 1.425 ms
Crossing time, chain solution: 1.433 ms
Relative spread, formula: 2.4 %
Relative spread, chain solution: 2.4 %
Diffusion coefficient: 1.716e-09 cm2/s
Weak-field mobility: 6.638e-08 cm2/Vs
Mobility v/F at the stated field: 7.017e-08 cm2/Vs
Crossing time by diffusion alone: 2.91 s
Phonon energy h nu: 41.4 meV
Quantum-lattice exponent: 14.7
Rate gain from lattice tunnelling: 2.17
Crossing time with lattice tunnelling: 0.66 ms
Crossing time, barrier 0.05 eV lower: 0.21 ms
Crossing time, barrier 0.05 eV higher: 9.9 ms
Crossing time at 400 K: 0.041 ms
Crossing time, single chain tilted by 45 degrees: 2.9 ms
Rough self-trapping energy: 0.5 eV
Rough hole mass: 3 electron masses
Rough oxygen-site density: 5.7e+22 1/cm3
Rough ceiling on free-hole velocity: 1e+07 cm/s
Effective band density: 1.3e+20 1/cm3
Free fraction: 4.6e-12
Band velocity share / hopping velocity: 0.00065
Self-trapping energy for equal transport: 0.31 eV
Rough relative permittivity: 10
Capture area of a charged acceptor: 18.1 nm2
Capture area from traced lines: 18.1 nm2
Acceptor density for one capture: 5.5e+16 1/cm3
Rough breakdown field: 8 MV/cm
Field / rough breakdown field: 0.12
every check passed
```
